# Uncertainty of a Nucleation Delay Extrapolated from Two Film Thicknesses: a program that tests the result

```python
"""
Result under test: a film grows as h = g (N - N0) after a nucleation delay N0.
A line through two thicknesses, measured at N1 and N2 cycles with independent
errors of standard deviation s, is extended to h = 0. The delay found has
    u = (s/g) sqrt((N1-N0)^2 + (N2-N0)^2) / (N2-N1)
as its standard deviation, to first order in s.
g: growth per cycle (nm/cycle); N, N0: cycles; h, s: nm.
The slope comes from the same two points, not from prior knowledge.
"""
import numpy as np

g, N0, s = 0.1, 40.0, 0.2
N1, N2 = 100, 200


def fitted_delay(cycles, thickness):
    """Zero crossing of a numerically fitted straight line."""
    slope, intercept = np.polyfit(np.array(cycles, float), thickness, 1)
    return -intercept / slope


def true_thickness(cycles):
    return g * (np.array(cycles, float) - N0)


def delay_uncertainty(a, b):
    return s / g * np.hypot(a - N0, b - N0) / (b - a)


# Sensitivities: finite differences of the fit against the derived formulas
def numerical_sensitivities(a, b, step=1e-4):
    result = []
    for k in range(2):
        shift = np.zeros(2)
        shift[k] = step
        up = fitted_delay((a, b), true_thickness((a, b)) + shift)
        down = fitted_delay((a, b), true_thickness((a, b)) - shift)
        result.append((up - down) / (2 * step))
    return np.array(result)


pairs = [(100, 200), (200, 300), (100, 300)]
for a, b in pairs:
    numeric = numerical_sensitivities(a, b)
    derived = np.array([-(b - N0), a - N0]) / (g * (b - a))
    assert np.allclose(numeric, derived, rtol=1e-5)
    assert np.isclose(s * np.linalg.norm(numeric),
                      delay_uncertainty(a, b), rtol=1e-5)

h1, h2 = true_thickness((N1, N2))
sens = numerical_sensitivities(N1, N2)
u = delay_uncertainty(N1, N2)

# Simulated measurements; tolerances are several sampling errors wide
rng = np.random.default_rng(12345)
samples = 1_000_000
measured = np.array([[h1], [h2]]) + s * rng.standard_normal((2, samples))
delays = fitted_delay((N1, N2), measured)
sim_sd = delays.std()
low, high = np.percentile(delays, [15.8655, 84.1345])
half_width = (high - low) / 2
assert abs(sim_sd - u) < 0.03
assert abs(half_width - u) < 0.03
mean_shift = -s**2 * (N2 - N1) * (h1 + h2) / (h2 - h1)**3
sim_shift = delays.mean() - N0
assert abs(sim_shift - mean_shift) < 0.018

# Split into errors of mean thickness and of slope
middle = (N1 + N2) / 2
level_part = s / (g * np.sqrt(2))
slope_sd = np.sqrt(2) * s / (N2 - N1)
slope_part = (middle - N0) * slope_sd / g
sim_level = measured.mean(axis=0)
sim_slope = (measured[1] - measured[0]) / (N2 - N1)
correlation = np.corrcoef(sim_level, sim_slope)[0, 1]
assert abs(correlation) < 0.006
assert abs(sim_slope.std() / slope_sd - 1) < 0.005
assert abs(np.hypot(sim_level.std() / g,
                    (middle - N0) * sim_slope.std() / g) - u) < 0.02

# Growth per cycle known beforehand
known_growth = ((N1 - measured[0] / g) + (N2 - measured[1] / g)) / 2
assert abs(known_growth.std() - level_part) < 0.008
wrong_growth = 1.05 * g
borrowed_shift = middle - (h1 + h2) / 2 / wrong_growth - N0

# Common errors and hard limits
true_pair = np.array([h1, h2])
offset_shift = fitted_delay((N1, N2), true_pair + s) - N0
scale_shift = fitted_delay((N1, N2), 1.05 * true_pair) - N0
assert np.isclose(offset_shift, -s / g, atol=1e-8)
assert abs(scale_shift) < 1e-8
worst_linear = s * np.abs(sens).sum()
worst_high = fitted_delay((N1, N2), true_pair + [-s, s]) - N0
worst_low = fitted_delay((N1, N2), true_pair + [s, -s]) - N0
assert abs((worst_high - worst_low) / 2 - worst_linear) < 0.02

# Gradual nucleation, summed cycle by cycle
r = N0 / (N0 + 1)
n = np.arange(1, 3001)
gradual = np.cumsum(g * (1 - r**n))
assert abs(n[-1] - gradual[-1] / g - N0) < 1e-6
excess = {}
for N in (100, 200, 300):
    excess[N] = gradual[N - 1] - g * (N - N0)
    assert np.isclose(excess[N], g * N0 * r**N, atol=1e-9)
bias = {p: fitted_delay(p, np.array([gradual[p[0] - 1],
                                    gradual[p[1] - 1]])) - N0
        for p in pairs}
assert bias[(100, 200)] < -u
assert abs(bias[(200, 300)]) < abs(bias[(100, 200)])
assert delay_uncertainty(200, 300) > u > delay_uncertainty(100, 300)

# Growth per cycle rising linearly by 5 % between the delay and N2
drift = 0.05
after = np.arange(1, int(N2 - N0) + 1)
drifting = np.cumsum(g * (1 + drift * after / (N2 - N0)))
x1, x2 = int(N1 - N0), int(N2 - N0)
drift_bias = fitted_delay((N1, N2), np.array([drifting[x1 - 1],
                                             drifting[x2 - 1]])) - N0
c = drift / (2 * (N2 - N0))
assert np.isclose(drift_bias, c * x1 * x2 / (1 + c * (1 + x1 + x2)),
                  atol=1e-8)

print(f"growth per cycle: {g:.2f} nm/cycle")
print(f"true delay: {N0:.0f} cycles")
print(f"thickness error (standard deviation): {s:.2f} nm")
print(f"true thickness at {N1} cycles: {h1:.1f} nm")
print(f"true thickness at {N2} cycles: {h2:.1f} nm")
print(f"sensitivity to first thickness: {sens[0]:.2f} cycles/nm")
print(f"sensitivity to second thickness: {sens[1]:.2f} cycles/nm")
print(f"contribution of first error: {s*abs(sens[0]):.2f} cycles")
print(f"contribution of second error: {s*abs(sens[1]):.2f} cycles")
print(f"delay uncertainty, formula: {u:.3f} cycles")
print(f"same, as film thickness: {u*g:.3f} nm")
print(f"relative delay uncertainty: {100*u/N0:.1f} %")
print(f"simulated measurement pairs: {samples}")
print(f"simulated standard deviation: {sim_sd:.2f} cycles")
print(f"simulated 68% half-width: {half_width:.2f} cycles")
print(f"mean shift, second order: {mean_shift:.3f} cycles")
print(f"mean shift, simulated: {sim_shift:.3f} cycles")
print(f"thickness difference over its error: "
      f"{(h2-h1)/(np.sqrt(2)*s):.1f}")
print(f"slope error: {slope_sd:.5f} nm/cycle")
print(f"relative slope error: {100*slope_sd/g:.2f} %")
print(f"mean-thickness part of uncertainty: {level_part:.2f} cycles")
print(f"slope part of uncertainty: {slope_part:.2f} cycles")
print(f"uncertainty if growth is known: {level_part:.2f} cycles")
print(f"shift if borrowed growth is 5% high: {borrowed_shift:.2f} cycles")
print(f"shift from common +0.2 nm offset: {offset_shift:.2f} cycles")
print(f"shift from common 5% scale error: {abs(scale_shift):.2f} cycles")
print(f"worst case, hard limits, linear: {worst_linear:.2f} cycles")
print(f"worst case upward, full: {worst_high:.2f} cycles")
print(f"worst case downward, full: {worst_low:.2f} cycles")
print(f"thickness error for 1-cycle uncertainty: {s/u:.3f} nm")
print(f"gradual nucleation, factor r: {r:.4f}")
for N in (100, 200, 300):
    print(f"closed surface fraction after {N} cycles: {r**N:.5f}")
    print(f"excess thickness at {N} cycles: {excess[N]:.4f} nm")
for a, b in pairs:
    print(f"points {a} and {b}: random error "
          f"{delay_uncertainty(a, b):.2f} cycles")
    print(f"points {a} and {b}: gradual-nucleation bias "
          f"{bias[(a, b)]:.2f} cycles")
print(f"bias from 5% upward growth drift: {drift_bias:.2f} cycles")
print("no test failed")
```

Output:

```
growth per cycle: 0.10 nm/cycle
true delay: 40 cycles
thickness error (standard deviation): 0.20 nm
true thickness at 100 cycles: 6.0 nm
true thickness at 200 cycles: 16.0 nm
sensitivity to first thickness: -16.00 cycles/nm
sensitivity to second thickness: 6.00 cycles/nm
contribution of first error: 3.20 cycles
contribution of second error: 1.20 cycles
delay uncertainty, formula: 3.418 cycles
same, as film thickness: 0.342 nm
relative delay uncertainty: 8.5 %
simulated measurement pairs: 1000000
simulated standard deviation: 3.43 cycles
simulated 68% half-width: 3.42 cycles
mean shift, second order: -0.088 cycles
mean shift, simulated: -0.092 cycles
thickness difference over its error: 35.4
slope error: 0.00283 nm/cycle
relative slope error: 2.83 %
mean-thickness part of uncertainty: 1.41 cycles
slope part of uncertainty: 3.11 cycles
uncertainty if growth is known: 1.41 cycles
shift if borrowed growth is 5% high: 5.24 cycles
shift from common +0.2 nm offset: -2.00 cycles
shift from common 5% scale error: 0.00 cycles
worst case, hard limits, linear: 4.40 cycles
worst case upward, full: 4.23 cycles
worst case downward, full: -4.58 cycles
thickness error for 1-cycle uncertainty: 0.059 nm
gradual nucleation, factor r: 0.9756
closed surface fraction after 100 cycles: 0.08465
excess thickness at 100 cycles: 0.3386 nm
closed surface fraction after 200 cycles: 0.00717
excess thickness at 200 cycles: 0.0287 nm
closed surface fraction after 300 cycles: 0.00061
excess thickness at 300 cycles: 0.0024 nm
points 100 and 200: random error 3.42 cycles
points 100 and 200: gradual-nucleation bias -5.41 cycles
points 200 and 300: random error 6.11 cycles
points 200 and 300: gradual-nucleation bias -0.71 cycles
points 100 and 300: random error 2.67 cycles
points 100 and 300: gradual-nucleation bias -4.47 cycles
bias from 5% upward growth drift: 1.45 cycles
no test failed
```
